# N pairs in GaAs$_{1-x}$P$_x$: bound levels against composition

## Problem

An electron is bound by the short-range potential of two N atoms on the anion sublattice of GaAs$_{1-x}$P$_x$. Find how the pair levels move with $x$.

**Model**

- The alloy is replaced by a periodic average crystal with fcc lattice constant $a$. One conduction band, with one Wannier state $|\mathbf R\rangle$ per anion site, is kept.
- The band minima are three equivalent isotropic valleys at the X points, with mass $m$. They are assumed to be the lowest minima for $x\ge$ 0.45.
- Each N atom lowers the energy of its own Wannier state by $U>0$. There is no hole and no Coulomb term.
- $a$, $m$ and the band shape are held fixed. Composition enters through $U$, and energies are measured from the X minimum at the same $x$.

**Data.** All material parameters are assumed values of the model:

| quantity | assumed value |
|---|---|
| lattice constant $a$ | 0.55 nm |
| valley mass $m/m_e$ | 0.4 |
| depth $U_c$ at which one N atom begins to bind | 2 eV |
| composition $x_c$ at which $U=U_c$ | 0.8 |
| slope $U'=dU/dx$ | 1 eV |

The depth is linear, $U(x)=U_c+U'(x-x_c)$.

**Pairs.** Write $\mathbf R=(a/2)(n_1,n_2,n_3)$, where $n_1+n_2+n_3$ is even. Take the pairs (4,0,0), (4,1,1) and (8,0,0).

**Find**

1. the equation for the pair levels;
2. the composition above which each pair binds;
3. the depth of the lowest level at $x$ = 0.6, 0.65, 0.75, 0.85 and 1;
4. which pairs have a second level at $x$ = 1;
5. the splitting of the distant pair (24,0,0) at $x$ = 1.

## Solution

### 1. Level equation

**Two sites.** The Hamiltonian is
$$H=H_0-U\big(|\mathbf 0\rangle\langle \mathbf 0|+|\mathbf R\rangle\langle \mathbf R|\big).$$
Let $c_0$ and $c_R$ be the amplitudes of the bound state on the two sites, and let
$$G(\mathbf R,E)=\frac1N\sum_{\mathbf k}\frac{e^{i\mathbf k\cdot\mathbf R}}{E-\varepsilon_{\mathbf k}},\qquad E<0\le\varepsilon_{\mathbf k},$$
with $N$ the number of cells. Since $\varepsilon_{\mathbf k}=\varepsilon_{-\mathbf k}$, $G(\mathbf R)=G(-\mathbf R)$. Projecting $|\psi\rangle=(E-H_0)^{-1}(H-H_0)|\psi\rangle$ on the two sites gives
$$c_0=-U[G(0)c_0+G(\mathbf R)c_R],\qquad c_R=-U[G(\mathbf R)c_0+G(0)c_R].$$
The solutions are $c_R=\pm c_0$, with
$$1=-U\,[G(0,E)\pm G(\mathbf R,E)].$$

**Same-site term.** Put $E=-\hbar^2\kappa^2/2m$ with $\kappa>0$. One centre begins to bind when $1=-U_cG(0,0)$, so $-G(0,0)=1/U_c$. For the change with $\kappa$, each valley is continued as a parabola to all wave vectors $q$ measured from its X point. With the cell volume $\Omega=a^3/4$ and three valleys,
$$G(0,E)-G(0,0)=\frac{3\Omega}{2\pi^2}\,\frac{2m}{\hbar^2}\int_0^\infty\frac{\kappa^2\,dq}{q^2+\kappa^2}=C\kappa,\qquad C=\frac{3\Omega m}{2\pi\hbar^2}.$$
The integral equals $\pi\kappa/2$.

**Two-site term.** The same parabolas are used. The Fourier transform of $e^{-\kappa r}/(4\pi r)$ is
$$\frac1q\int_0^\infty e^{-\kappa r}\sin(qr)\,dr=\frac1{q^2+\kappa^2}.$$
Each valley therefore contributes $-\dfrac{\Omega m}{2\pi\hbar^2}\dfrac{e^{-\kappa R}}{R}$ times its phase $e^{i\mathbf k_X\cdot\mathbf R}$. With $\mathbf k_X=(2\pi/a)(1,0,0)$ and its two partners, the phases are $(-1)^{n_i}$. Hence
$$G(\mathbf R,E)=-C\,s\,\frac{e^{-\kappa R}}R,\qquad s=\tfrac13\big[(-1)^{n_1}+(-1)^{n_2}+(-1)^{n_3}\big].$$
An even sum $n_1+n_2+n_3$ leaves two cases:

- all $n_i$ even: $s=1$;
- two $n_i$ odd: $s=-1/3$.

**Result.** Insert both terms and divide by $C$:
$$\boxed{\;\kappa=\frac1{a_s}\pm s\,\frac{e^{-\kappa R}}R,\qquad \frac1{a_s}=\frac1C\left(\frac1{U_c}-\frac1U\right)\;}$$
The sign convention for the scattering length is $a_s>0$ when one centre binds; its level then has $\kappa=1/a_s$.

The lower pair level has the sign that makes the last term positive:
$$\kappa=\frac1{a_s}+|s|\frac{e^{-\kappa R}}R .$$
For $s=1$ this is the state $c_R=c_0$. For $s=-1/3$ it is $c_R=-c_0$, because the valley phases reverse the sign of the coupling.

**Closed form.** Set $w=(\kappa-1/a_s)R$. The lower level obeys $we^w=|s|e^{-R/a_s}$, so
$$\kappa=\frac1{a_s}+\frac1R\,W\!\left(|s|\,e^{-R/a_s}\right),$$
where $W$ is the principal branch of the Lambert function, $We^W=z$. The upper level has $-|s|$ in place of $|s|$. It stays on the principal branch, since $\kappa>0$ gives $|w|=|s|e^{-\kappa R}<1$.

### 2. Binding thresholds

The function $f(\kappa)=\kappa-1/a_s-|s|e^{-\kappa R}/R$ rises with $\kappa$ without bound. It has a positive root if and only if $f(0)<0$:
$$\frac1{a_s}>-\frac{|s|}R .$$
For $a_s<0$, where one centre does not bind, the pair binds when $R<|s|\,|a_s|$. For $s=1$ this is $R<|a_s|$; for $s=-1/3$ the pair must be three times closer.

At threshold, $1/a_s=-|s|/R$ gives
$$U_t=\left(\frac1{U_c}+\frac{C|s|}R\right)^{-1},\qquad x_t=x_c+\frac{U_t-U_c}{U'} .$$

Numbers:

- $\Omega=a^3/4$ = 0.0416 nm³
- $C$ = 0.104 nm/eV

| pair | $R$ (nm) | $\lvert s\rvert$ | $R/\lvert s\rvert$ (nm) | $U_t$ (eV) | $x_t$ |
|---|---|---|---|---|---|
| (4,0,0) | 1.10 | 1 | 1.10 | 1.68 | 0.481 |
| (8,0,0) | 2.20 | 1 | 2.20 | 1.83 | 0.627 |
| (4,1,1) | 1.17 | 1/3 | 3.50 | 1.89 | 0.688 |

All three thresholds lie within the assumed X-valley range and below $x_c$. Since $1/a_s$ rises with $x$, each pair is bound for $x>x_t$ in this model. The order follows $R/|s|$: the (4,1,1) pair is closer than (8,0,0), yet needs more phosphorus to bind.

### 3. Lowest levels

**One case in full:** the (4,0,0) pair at $x$ = 0.6.

- $U$ = 1.80 eV
- $1/a_s$ = −0.533 nm⁻¹, so $a_s$ = −1.88 nm and one centre does not bind
- $e^{-R/a_s}$ = 1.80
- $W$ = 0.804
- $\kappa$ = −0.533 nm⁻¹ + 0.731 nm⁻¹ = 0.198 nm⁻¹
- $\hbar^2/2m$ = 95.2 meV nm²
- $|E|=\hbar^2\kappa^2/2m$ = 3.74 meV

The other entries follow in the same way. Depths $|E|$ are in meV below the X minimum; a dash means no bound level.

| $x$ | $1/a_s$ (nm⁻¹) | one N | (4,0,0) | (8,0,0) | (4,1,1) |
|---|---|---|---|---|---|
| 0.6 | −0.533 | – | 3.74 | – | – |
| 0.65 | −0.389 | – | 7.44 | 0.106 | – |
| 0.75 | −0.123 | – | 18.3 | 3.15 | 1.47 |
| 0.85 | 0.117 | 1.30 | 33.3 | 10.7 | 9.44 |
| 1 | 0.436 | 18.1 | 62.4 | 30.6 | 32.2 |

Differentiating the level equation at fixed $R$ gives
$$\frac{d\kappa}{d(1/a_s)}=\frac1{1+|s|e^{-\kappa R}}>0,$$
so every lower level deepens with $x$. The levels of (8,0,0) and (4,1,1) cross: (4,1,1) is the shallower at $x$ = 0.75 and the deeper at $x$ = 1.

### 4. Second level at $x$ = 1

For the upper level, $\kappa-1/a_s+|s|e^{-\kappa R}/R$ also rises with $\kappa$ when $\kappa>0$, because its slope is $1-|s|e^{-\kappa R}>0$. A positive root requires
$$a_s>0\quad\text{and}\quad R>|s|\,a_s .$$
Here $a_s$ = 2.29 nm.

- (4,0,0): $R$ = 1.10 nm is below $a_s$; no second level.
- (8,0,0): $R$ = 2.20 nm is below $a_s$; no second level.
- (4,1,1): $R$ = 1.17 nm exceeds $a_s/3$ = 0.765 nm; there is a second level.

For (4,1,1), the closed form with $-|s|$ gives $\kappa$ = 0.213 nm⁻¹ and $|E|$ = 4.33 meV. This level, with $c_R=c_0$, is shallower than the single-centre level.

### 5. Distant pair

When $a_s>0$, both levels satisfy
$$\left|\kappa-\frac1{a_s}\right|=|s|\frac{e^{-\kappa R}}R\le\frac{|s|}R ,$$
so they converge on the single-centre level as $R\to\infty$. For small $z$, $W(z)\approx z$. To first order in $e^{-R/a_s}$,
$$\kappa_\pm\approx\frac1{a_s}\pm|s|\frac{e^{-R/a_s}}R,\qquad \Delta E\approx\frac{2\hbar^2|s|}{m\,a_sR}\,e^{-R/a_s},$$
where $\Delta E$ is the upper energy minus the lower.

For (24,0,0), $s=1$ and $R$ = 6.60 nm:

- lower level: $|E|$ = 18.8 meV
- upper level: $|E|$ = 17.4 meV
- splitting from the closed form: 1.42 meV
- splitting from the first-order formula: 1.42 meV

The two splittings agree to within 1 percent. The levels lie on either side of the single-centre depth, 18.1 meV.

## Answer

The pair levels obey $\kappa=1/a_s\pm s\,e^{-\kappa R}/R$, with $s=1$ or $-1/3$ set by the X-valley phases. In the model, (4,0,0), (8,0,0) and (4,1,1) bind above $x$ = 0.481, 0.627 and 0.688, while one N atom binds above $x$ = 0.8. At $x$ = 1 their lowest levels lie 62.4, 30.6 and 32.2 meV below the X minimum.